# Slope Dynamics of Growing Mounds and the Hyperbolic-Tangent Slope Reversal: verification in Python

```python
"""
Result under test: if a surface height h(x,t) obeys h_t = -J_x with
J = m - m^3 + m_xx and m = h_x, then m obeys the Cahn-Hilliard equation
m_t = (m^3 - m - m_xx)_xx, and an isolated stationary slope reversal is
m = tanh(x/sqrt(2)).
Symbols: F = integral of m_x^2/2 + (1-m^2)^2/4 (Lyapunov functional);
in physical units J = A m (1 - m^2/m0^2) + B m_xx, length l = sqrt(B/A),
time tau = B/A^2. All model quantities before the example are dimensionless.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, solve_bvp, simpson, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipj, ellipk

ROOT2 = np.sqrt(2.0)
first_spacing = 2 * np.pi * ROOT2


def second_difference(n, box):
    """Periodic second-derivative matrix on n points."""
    eye = np.eye(n)
    return (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye) * (n / box) ** 2


def evolve_slope(m_start, box, t_end):
    """Cahn-Hilliard equation for the slope, by finite differences."""
    d2 = second_difference(len(m_start), box)

    def rate(t, m):
        return d2 @ (m**3 - m - d2 @ m)

    def jacobian(t, m):
        return d2 @ (np.diag(3 * m**2 - 1) - d2)

    run = solve_ivp(rate, (0, t_end), m_start, method="BDF", jac=jacobian,
                    rtol=1e-7, atol=1e-9)
    assert run.success
    return run.y[:, -1]


# --- Height equation (Fourier) against slope equation (finite differences)
box = 2 * first_spacing
n_height, n_slope, t_end = 64, 256, 20.0
wave = 2 * np.pi * np.fft.fftfreq(n_height, box / n_height)
wave[n_height // 2] = 0.0


def ddx(f):
    return np.fft.ifft(1j * wave * np.fft.fft(f)).real


def height_rate(t, h):
    m = ddx(h)
    return -ddx(m - m**3 + ddx(ddx(m)))


q1 = 2 * np.pi / box
x_height = np.arange(n_height) * box / n_height
x_slope = np.arange(n_slope) * box / n_slope
h_start = 0.1 * np.cos(q1 * x_height) + 0.05 * np.sin(2 * q1 * x_height)
m_start = -0.1 * q1 * np.sin(q1 * x_slope) + 0.1 * q1 * np.cos(2 * q1 * x_slope)
times = np.linspace(0, t_end, 401)
height_run = solve_ivp(height_rate, (0, t_end), h_start, method="BDF",
                       t_eval=times, rtol=1e-8, atol=1e-10)
assert height_run.success
slope_from_height = ddx(height_run.y[:, -1])
slope_direct = evolve_slope(m_start, box, t_end)[:: n_slope // n_height]
reduction_error = np.max(np.abs(slope_from_height - slope_direct))
largest_slope = np.max(np.abs(slope_direct))
assert largest_slope > 0.3          # the cubic term is really at work
assert reduction_error < 5e-3       # second-order mesh error, then growth

# --- Decrease of F equals the time integral of the squared height rate
energy, loss_rate = [], []
for h in height_run.y.T:
    m = ddx(h)
    energy.append(np.mean(ddx(m)**2 / 2 + (1 - m**2)**2 / 4) * box)
    loss_rate.append(np.mean(height_rate(0, h)**2) * box)
energy = np.array(energy)
energy_drop = energy[0] - energy[-1]
integrated_loss = simpson(loss_rate, x=times)
assert np.all(np.diff(energy) < 1e-6)
assert abs(energy_drop - integrated_loss) < 1e-3 * energy_drop

# --- Fastest instability of the flat surface, by diagonalization
n_lin, mounds_in_box = 512, 8
d2 = second_difference(n_lin, mounds_in_box * first_spacing)
rates, modes = np.linalg.eigh(-d2 - d2 @ d2)
fastest_rate = rates[-1]
fastest_number = int(np.argmax(np.abs(np.fft.rfft(modes[:, -1]))))
assert fastest_number == mounds_in_box
assert abs(fastest_rate - 0.25) < 1e-3

# --- Which pair of end slopes can a stationary front join?


def area_mismatch(a):
    b = (-a - np.sqrt(4 - 3 * a**2)) / 2      # same current as at slope a
    current = a - a**3
    assert abs(b - b**3 - current) < 1e-10
    return quad(lambda s: s - s**3 - current, b, a)[0]


end_slope = brentq(area_mismatch, 0.7, 1.12)
assert abs(end_slope - 1) < 1e-8

# --- Isolated kink from a boundary-value solver
reach = 12.0
mesh = np.linspace(0, reach, 200)
kink = solve_bvp(lambda x, y: np.vstack([y[1], y[0]**3 - y[0]]),
                 lambda left, right: np.array([left[0], right[0] - 1]),
                 mesh, np.vstack([np.clip(mesh / 2, 0, 1), (mesh < 2) / 2.0]),
                 tol=1e-8, max_nodes=20000)
assert kink.success
fine = np.linspace(0, reach, 4001)
kink_m, kink_mx = kink.sol(fine)
kink_error = np.max(np.abs(kink_m - np.tanh(fine / ROOT2)))
assert kink_error < 1e-5
kink_energy = 2 * simpson(kink_mx**2 / 2 + (1 - kink_m**2)**2 / 4, x=fine)
assert abs(kink_energy - 2 * ROOT2 / 3) < 1e-5
rounding = simpson(1 - kink_m, x=fine)        # valley floor above sharp V
assert abs(rounding - ROOT2 * np.log(2)) < 1e-5
width = 2 * brentq(lambda x: kink.sol(x)[0] - 0.8, 0, 5)
assert abs(width - 2 * ROOT2 * np.arctanh(0.8)) < 1e-5

# --- Second variation of F about the kink has no negative eigenvalue
line = np.linspace(-reach, reach, 1501)
step = line[1] - line[0]
profile = np.sign(line) * kink.sol(np.abs(line))[0]
lowest = eigh_tridiagonal(2 / step**2 + 3 * profile**2 - 1,
                          -np.ones(len(line) - 1) / step**2,
                          eigvals_only=True, select="i", select_range=(0, 1))
assert abs(lowest[0]) < 1e-3 and lowest[1] > 0.5

# --- A wrong profile in a wide box relaxes to the tanh kink
wide, n_wide = 4 * first_spacing, 400
x_wide = np.arange(n_wide) * wide / n_wide
relaxed = evolve_slope(0.8 * np.tanh(3 * np.sin(2 * np.pi * x_wide / wide)),
                       wide, 400.0)
near = x_wide < wide / 4
relaxed_error = np.max(np.abs(relaxed[near] - np.tanh(x_wide[near] / ROOT2)))
assert relaxed_error < 3e-3         # second-order mesh error

# --- Periodic stationary mounds: elliptic formula against time evolution


def periodic_state(spacing):
    p = brentq(lambda s: 4 * ellipk(s) * np.sqrt(1 + s) - spacing,
               1e-9, 1 - 1e-12)
    return p, np.sqrt(2 * p / (1 + p))


p_first, peak_first = periodic_state(first_spacing)
p_double, peak_double = periodic_state(2 * first_spacing)
peaks = []
for n in (128, 256):
    x = np.arange(n) * first_spacing / n
    steady = evolve_slope(0.1 * np.sin(2 * np.pi * x / first_spacing),
                          first_spacing, 150.0)
    formula = peak_first * ellipj(x / np.sqrt(1 + p_first), p_first)[0]
    assert np.max(np.abs(steady - formula)) < 2e-3
    peaks.append(np.max(steady))
mesh_shift = peaks[1] - peaks[0]
assert abs(mesh_shift) < 2e-3

# --- Terrace with a reflecting and an absorbing edge (unit width and flux)
cells = 400
diagonal = np.full(cells, 2.0)
diagonal[0], diagonal[-1] = 1.0, 3.0
terrace = np.diag(diagonal) - np.eye(cells, k=1) - np.eye(cells, k=-1)
density = np.linalg.solve(terrace * cells**2, np.ones(cells))
assert abs(np.mean(density) - 1 / 3) < 1e-4
assert abs(density[0] - 1 / 2) < 1e-4         # equals the mean current

# --- Worked example: rough regime of Pt evaporated on Pt(111)
lattice = 0.39             # nm, rough
layer_rate = 0.01          # layers per second
temperature = 440.0        # K
A, B, m0 = 0.5, 18.0, 0.05  # nm^2/s, nm^4/s, selected slope (imposed)
hop_barrier, binding = 0.3, 4.0   # eV, rough adatom energies
step_height = lattice / np.sqrt(3)
atom_volume = lattice**3 / 4
speed = layer_rate * step_height
length, tau = np.sqrt(B / A), B / A**2

best = minimize_scalar(lambda q: -(A * q**2 - B * q**4), bounds=(0, 0.3),
                       method="bounded", options={"xatol": 1e-10})
spacing_nm, growth_time = 2 * np.pi / best.x, -1 / best.fun
assert abs(spacing_nm / (first_spacing * length) - 1) < 1e-4
assert abs(growth_time / (4 * tau) - 1) < 1e-6

x_nm = np.arange(-60, 60, 0.05)
m_nm = m0 * np.tanh(x_nm / (ROOT2 * length))
curvature = (m_nm[2:] - 2 * m_nm[1:-1] + m_nm[:-2]) / 0.05**2
current = A * m_nm[1:-1] * (1 - (m_nm[1:-1] / m0)**2) + B * curvature
assert np.max(np.abs(current)) < 1e-4 * A * m0

slopes = np.linspace(0, m0, 100001)
peak_current = np.max(A * slopes * (1 - (slopes / m0)**2))
assert abs(peak_current / (2 * A * m0 / (3 * np.sqrt(3))) - 1) < 1e-6

# Sizes of neglected effects
width_nm, rounding_nm = width * length, rounding * m0 * length
terrace_width = step_height / m0
capture_length = np.sqrt(2 * step_height * A / speed)
steepening = speed * terrace_width / 2
asymmetry = speed * (capture_length**2 - terrace_width**2) / 3 / width_nm
radial = ROOT2 * length / (spacing_nm / 2)
noise = np.sqrt(speed * atom_volume * tau / length**2)
metric = np.sqrt(1 + m0**2) - 1
kT = constants.k * temperature / constants.e
hops = (capture_length / (lattice / ROOT2))**2
desorbed = hops * np.exp(-(binding - hop_barrier) / kT)

print("DIMENSIONLESS TESTS")
print(f"height vs slope evolution, largest difference: {reduction_error:.1e}")
print(f"largest slope in that run: {largest_slope:.3f}")
print(f"drop of F in that run: {energy_drop:.5f}")
print(f"time integral of squared height rate: {integrated_loss:.5f}")
print(f"fastest growth rate by diagonalization: {fastest_rate:.5f}")
print(f"first mound spacing (fastest mode): {first_spacing:.4f}")
print(f"end slope allowed by equal areas: {end_slope:.6f}")
print(f"boundary-value kink minus tanh, largest: {kink_error:.1e}")
print(f"relaxed kink minus tanh, largest: {relaxed_error:.1e}")
print(f"kink value of F: {kink_energy:.5f}")
print(f"kink width, slope -0.8 to +0.8: {width:.4f}")
print(f"valley rounding height: {rounding:.4f}")
print(f"two lowest stability eigenvalues: {lowest[0]:.5f}, {lowest[1]:.4f}")
print(f"elliptic parameter p at first spacing: {p_first:.4f}")
print(f"peak slope at first spacing, formula: {peak_first:.4f}")
print(f"peak slope at first spacing, evolved: {peaks[1]:.4f}")
print(f"shift of evolved peak, 128 to 256 points: {mesh_shift:.1e}")
print(f"elliptic parameter p at doubled spacing: {p_double:.4f}")
print(f"peak slope at doubled spacing: {peak_double:.4f}")
print("EXAMPLE INPUTS (rough Pt(111) evaporation regime)")
print(f"lattice constant: {lattice:.2f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"deposition rate: {layer_rate:.2f} layers/s")
print(f"A: {A:.1f} nm^2/s")
print(f"B: {B:.1f} nm^4/s")
print(f"selected slope m0 (imposed): {m0:.2f}")
print(f"adatom hop barrier: {hop_barrier:.1f} eV")
print(f"adatom binding energy: {binding:.1f} eV")
print("EXAMPLE RESULTS")
print(f"step height: {step_height:.3f} nm")
print(f"mean growth speed: {speed:.5f} nm/s")
print(f"length unit l: {length:.2f} nm")
print(f"time unit tau: {tau:.1f} s")
print(f"first mound spacing (fastest mode): {spacing_nm:.1f} nm")
print(f"e-folding time of fastest mode: {growth_time:.0f} s")
print(f"layers deposited in that time: {growth_time * layer_rate:.2f}")
print(f"slope-reversal width: {width_nm:.2f} nm = {10 * width_nm:.1f} angstrom")
print(f"valley rounding height: {rounding_nm:.3f} nm")
print(f"peak slope at first spacing: {peak_first * m0:.4f}")
print(f"peak slope at doubled spacing: {peak_double * m0:.4f}")
print(f"largest model uphill current: {peak_current:.5f} nm^2/s")
print("NEGLECTED EFFECTS (estimates)")
print(f"terrace width at m0: {terrace_width:.2f} nm")
print(f"reversal width / terrace width on steep sides: {width_nm / terrace_width:.1f}")
print(f"rounding height / step height: {rounding_nm / step_height:.2f}")
print(f"adatom capture length: {capture_length:.1f} nm")
print(f"steepening current at m0: {steepening:.5f} nm^2/s")
print(f"steepening / largest model current: {steepening / peak_current:.2f}")
print(f"asymmetry current (low estimate, full width) / largest current: {asymmetry / peak_current:.2f}")
print(f"kink scale / mound radius (2D shape): {radial:.2f}")
print(f"deposition noise in l x l x tau: {noise:.4f} nm")
print(f"noise / height unit m0*l: {noise / (m0 * length):.3f}")
print(f"finite-slope correction of arc length: {metric:.1e}")
print(f"thermal energy kT: {kT:.4f} eV")
print(f"fraction of adatoms desorbed: {desorbed:.0e}")
print("success")
```

Running it gives:

```
DIMENSIONLESS TESTS
height vs slope evolution, largest difference: 1.5e-04
largest slope in that run: 0.847
drop of F in that run: 0.76487
time integral of squared height rate: 0.76487
fastest growth rate by diagonalization: 0.25000
first mound spacing (fastest mode): 8.8858
end slope allowed by equal areas: 1.000000
boundary-value kink minus tanh, largest: 8.5e-08
relaxed kink minus tanh, largest: 2.2e-04
kink value of F: 0.94281
kink width, slope -0.8 to +0.8: 3.1073
valley rounding height: 0.9803
two lowest stability eigenvalues: -0.00001, 1.5000
elliptic parameter p at first spacing: 0.4719
peak slope at first spacing, formula: 0.8008
peak slope at first spacing, evolved: 0.8008
shift of evolved peak, 128 to 256 points: -3.9e-05
elliptic parameter p at doubled spacing: 0.9706
peak slope at doubled spacing: 0.9925
EXAMPLE INPUTS (rough Pt(111) evaporation regime)
lattice constant: 0.39 nm
temperature: 440 K
deposition rate: 0.01 layers/s
A: 0.5 nm^2/s
B: 18.0 nm^4/s
selected slope m0 (imposed): 0.05
adatom hop barrier: 0.3 eV
adatom binding energy: 4.0 eV
EXAMPLE RESULTS
step height: 0.225 nm
mean growth speed: 0.00225 nm/s
length unit l: 6.00 nm
time unit tau: 72.0 s
first mound spacing (fastest mode): 53.3 nm
e-folding time of fastest mode: 288 s
layers deposited in that time: 2.88
slope-reversal width: 18.64 nm = 186.4 angstrom
valley rounding height: 0.294 nm
peak slope at first spacing: 0.0400
peak slope at doubled spacing: 0.0496
largest model uphill current: 0.00962 nm^2/s
NEGLECTED EFFECTS (estimates)
terrace width at m0: 4.50 nm
reversal width / terrace width on steep sides: 4.1
rounding height / step height: 1.31
adatom capture length: 10.0 nm
steepening current at m0: 0.00507 nm^2/s
steepening / largest model current: 0.53
asymmetry current (low estimate, full width) / largest current: 0.33
kink scale / mound radius (2D shape): 0.32
deposition noise in l x l x tau: 0.0082 nm
noise / height unit m0*l: 0.027
finite-slope correction of arc length: 1.2e-03
thermal energy kT: 0.0379 eV
fraction of adatoms desorbed: 5e-40
success
```
